# Pair Elimination and Sub-Curie Susceptibility of Random Donor Spins

Consider $N$ neutral donors at random, uncorrelated sites with density $n$, each binding one electron of spin $1/2$. On the insulating side of the metal-insulator transition, at temperatures where charge motion is frozen out, only the spins remain. They are described by

$$H=\sum_{i<j}J_{ij}\,\mathbf S_i\cdot\mathbf S_j,\qquad J_{ij}>0 .$$

Spins are in units of $\hbar$, and $J_{ij}>0$ is antiferromagnetic. Distances are $\rho=r/a$, with $a$ the donor Bohr radius. In the algebra $k_B=1$ and energies are in the effective hartree, twice the donor binding energy. The susceptibility $\chi$ is the dimensionless SI one in weak field. Its ratio to the Curie value of $N$ free spins is called $f(T)$:

$$\chi=\frac{\mu_0 n g^2\mu_B^2}{4k_BT}\,f(T).$$

Growth is sub-Curie when $\chi$ rises on cooling but more slowly than $1/T$. With the local exponent

$$\alpha=-\frac{d\ln\chi}{d\ln T}=1-\frac{d\ln f}{d\ln T},$$

this means $0<\alpha<1$.

Take first one pair, spins 1 and 2. Since $\mathbf S_1\cdot\mathbf S_2=\tfrac12[S(S+1)-\tfrac32]$, the singlet $|s\rangle$ has energy $-3J_{12}/4$ and the triplet $J_{12}/4$. The splitting is $J_{12}$. Suppose that this is the largest coupling in the sample and that the couplings of the pair to other spins, and those among the other spins, are much smaller. At temperatures well below $J_{12}$ the pair sits in its singlet, and the task is to find what it leaves behind. Its coupling to the remaining spins is

$$V=\sum_i(J_{1i}\mathbf S_1+J_{2i}\mathbf S_2)\cdot\mathbf S_i
=\sum_i\Big[\frac{J_{1i}+J_{2i}}2(\mathbf S_1+\mathbf S_2)+\frac{D_i}2(\mathbf S_1-\mathbf S_2)\Big]\cdot\mathbf S_i ,$$

where $D_i=J_{1i}-J_{2i}$ and $i$ runs over all spins except 1 and 2.

The singlet has no total spin, so $(\mathbf S_1+\mathbf S_2)|s\rangle=0$ and the first term drops out when $V$ acts on it. The same identity gives $S_2^\beta|s\rangle=-S_1^\beta|s\rangle$, hence

$$|t_\beta\rangle\equiv(S_1^\beta-S_2^\beta)|s\rangle=2S_1^\beta|s\rangle,\qquad \beta=x,y,z .$$

The operator $\mathbf S_1-\mathbf S_2$ is odd under interchange of the two spins and the singlet is odd too, so $|t_\beta\rangle$ is even, which makes it a triplet state. Its normalization follows from $S_1^\beta S_1^\gamma=\tfrac14\delta_{\beta\gamma}+\tfrac i2\sum_\delta\epsilon_{\beta\gamma\delta}S_1^\delta$. A single spin has zero mean in the singlet, so

$$\langle t_\beta|t_\gamma\rangle=4\langle s|S_1^\beta S_1^\gamma|s\rangle=\delta_{\beta\gamma}.$$

The three states are orthonormal and span the triplet. The action of $V$ on the singlet is therefore

$$V|s\rangle=\frac12\sum_i D_i\sum_\beta|t_\beta\rangle S_i^\beta .$$

There is no first-order term, because $\langle s|V|s\rangle=0$. In second order the pair is excited to the triplet, at an energy cost $J_{12}$, and returns:

$$-\frac{\langle s|V\,V|s\rangle}{J_{12}}=-\frac1{4J_{12}}\sum_{i,j}D_iD_j\,\mathbf S_i\cdot\mathbf S_j .$$

The energies of the other spins have been neglected in the denominator; they first matter in third order. The terms with $i=j$ contain $\mathbf S_i^2=3/4$ and give a constant. Each pair with $i\ne j$ occurs twice in the double sum. Adding the direct couplings, which do not touch the pair, gives the elimination step

$$J'_{ij}=J_{ij}-\frac{D_iD_j}{2J_{12}},\qquad
E_0=-\frac34J_{12}-\frac3{16J_{12}}\sum_iD_i^2 .$$

The signs can be read from simple arrangements. In a chain 3–1–2–4, spin 3 couples only to spin 1 and spin 4 only to spin 2. Then $D_3=J_{13}$ and $D_4=-J_{24}$, and the generated coupling is $+J_{13}J_{24}/(2J_{12})$: the singlet transmits an antiferromagnetic coupling between its outer neighbours. If both neighbours couple to spin 1 alone, the product $D_3D_4$ is positive and the generated coupling is ferromagnetic. A spin coupled equally to both members has $D_i=0$ and does not feel the pair at this order.

The step was tested on a strong pair with three weakly coupled neighbours. The eight lowest exact levels were compared with those of the effective three-spin problem, constant included. When the weak couplings were halved, the largest error fell from $6.4\times10^{-7}$ to $7.9\times10^{-8}$ of $J_{12}$. The factor 8.0 is that of a third-order remainder.

The Bhatt-Lee procedure repeats this step: find the largest coupling, remove its pair, correct the other couplings, and continue. It relies on a broad distribution of couplings, so that the strongest one usually stands well above those next to it. A ferromagnetic result is set to zero here. The error this makes for an isolated pair is limited. Two free spins have $\langle M^2\rangle=2\cdot\tfrac14=\tfrac12$, with $M$ the total $S^z$, while a rigid triplet has $(1+0+1)/3=\tfrac23$, larger by at most a factor $4/3$.

To obtain the susceptibility, note that $M$ commutes with $H$. The weak-field response is then proportional to $\langle M^2\rangle/T$. For an eliminated pair with coupling $J$, two of the four states have $M^2=1$, and

$$\langle M^2\rangle=\frac{2e^{-J/4T}}{e^{3J/4T}+3e^{-J/4T}}=\frac2{3+e^{J/T}} .$$

Divided by the free value $1/2$, this is $4/(3+e^{J/T})$. Let $p$ label the eliminated pairs, and let $N_0$ be the number of spins left without a partner. Each pair counts as two spins, so

$$f(T)=\frac1N\Big[N_0+\sum_p\frac8{3+e^{J_p/T}}\Big].$$

Pairs with $J_p\gg T$ are silent. Those with $J_p\ll T$ count as free spins, whatever their precise coupling. The response is halved when $e^{J/T}=5$, that is at $J=T\ln5$.

The broad distribution comes from the dependence of $J$ on distance. For two donors in one isotropic conduction valley, the effective-mass problem is that of the hydrogen molecule in scaled units. Write

$$J(\rho)=C(\rho)\,1.641\,\rho^{5/2}e^{-2\rho}.$$

The factors after $C$ are the known leading asymptotic law, taken here as an input. The correction $C$ was found from the singlet-triplet splitting of H$_2$ with all two-electron configurations in the aug-cc-pVTZ basis. The last digit given below is not converged in the basis: aug-cc-pVQZ raises $C$ by about 1%, to 1.18 at $\rho=5.5$ and 1.08 at $\rho=7$, which changes $f$ in the example by only about 0.2%. $C$ is 1.35, 1.30, 1.17 and 1.07 at $\rho=2.5$, 4, 5.5 and 7, and is interpolated between these points. At two other distances, 4.75 and 6.25, the interpolation agreed with the same kind of calculation to 0.3%. Outside the range $C$ is held constant, although far away it must tend to a value very close to 1 (0.997, because the accurate asymptotic prefactor is 1.637 rather than 1.641). Below $\rho=5/4$, where the asymptotic law has its maximum, $J$ is held constant.

How fast the free spins disappear can now be estimated. Neglect the generated couplings for the moment. Since $J$ falls with distance, the strongest pair is then the closest pair. Let all surviving pairs closer than $R$ have been removed, and let $n_f(R)$ be the density of survivors. The density of pairs with separation between $R$ and $R+dR$ is $\tfrac12n_f^2\,4\pi R^2g\,dR$, where $g$ is the pair correlation of the survivors at contact. Each removal takes away two spins, so

$$\frac{dn_f}{dR}=-4\pi R^2n_f^2\,g .$$

With $g=1$, integration of $d(1/n_f)/dR=4\pi R^2$ from $n_f(0)=n$ gives

$$\frac{n_f}{n}=\frac1{1+x},\qquad x=\frac{4\pi}3nR^3 .$$

A simulation with 40,000 points shows the cost of setting $g=1$. At $x=1$ the surviving fraction was 0.471 instead of 0.500, at $x=3$ it was 0.210 instead of 0.250, and at $x=60$ it was 0.010 instead of 0.016. The correlation at $x=3$, averaged over the shell from $R$ to $1.1R$, was 1.34; at contact itself it is about 1.4. For general $g$ the fraction is $1/(1+\int_0^x g\,dx')$, so a correlation above one lowers it. The product of $x$ and the surviving fraction was 0.64 at $x=15$ and 0.61 at $x=60$. Only about 400 points survive at $x=60$, so the difference is statistical scatter; larger samples give about 0.66 at both. The survivor density thus falls nearly as $1/R^3$ there, with a smaller coefficient than the closed form gives.

Temperature enters through $R$. Replace the smooth response of each pair by a step at its half value, so that $J(R)=T\ln5$ and $f=1/(1+x)$. Define the steepness $\Lambda=-d\ln J/d\ln\rho$, taken at the distance $R$. Then $d\ln T=-\Lambda\,d\ln R$. Since $x\propto R^3$, $d\ln f/d\ln R=-3x/(1+x)$. Therefore

$$\frac{d\ln f}{d\ln T}=\frac3\Lambda\,\frac x{1+x},\qquad
\alpha=1-\frac3\Lambda\,\frac x{1+x}.$$

For constant $C$, $\Lambda=2\rho-5/2$. This is the origin of the sub-Curie growth in the model. Cooling by a given factor lets $R$ grow by the small relative amount $d\ln R=|d\ln T|/\Lambda$, and only the spins with a surviving partner in that thin shell are lost. The loss is real, so $\alpha<1$. As long as it is slower than the growth of $1/T$, $\chi$ still rises. The condition is $3x/[(1+x)\Lambda]<1$, for which $\Lambda>3$ suffices.

There are two limits. When $x\ll1$, few spins are paired and the step estimate gives $f\approx1-x$; the smooth pair response makes the loss roughly 10 to 20% larger at the temperatures of the example below. Then $\alpha\approx1-3x/\Lambda$, which is close to 1 as long as $3x\ll\Lambda$. This excludes distances near $\rho=5/4$, where $\Lambda$ vanishes and the step estimate fails. At very low temperature $x\gg1$, and to leading logarithmic order $\rho\approx\tfrac12\ln(1/T)$. With $\rho_s=(3/4\pi na^3)^{1/3}$, so that $x=(\rho/\rho_s)^3$,

$$f\approx\frac{8\rho_s^3}{\ln^3(1/T)},\qquad \alpha\approx1-\frac3{\ln(1/T)} .$$

Here $\alpha$ creeps back towards 1. These leading forms are approached extremely slowly and only show the trend: for the example below they would give $f=2.8$ at 0.1 K, and the form for $f$ is still about 1.5 times too large at $T=10^{-30}$. At low enough density (for constant $C$, $\rho_s>3.15$) $\alpha$ passes through a local minimum between the limits. In the example below it changes little over a wide range of temperature, which on a logarithmic plot resembles a power law. In this closest-pair estimate no fixed exponent exists.

Equal couplings behave differently. For identical isolated pairs $f=4/(3+e^{J/T})$, and $\chi$ vanishes exponentially on cooling. In a ten-spin ring with equal couplings, $\chi$ at $T=0.05J$ was 0.006 of its value at $0.5J$. The ring has a finite-size gap, so this number does not describe a long chain.

For an example take lightly doped n-type InP, whose single, nearly isotropic conduction valley suits the hydrogenic law. The rough inputs are a mass of 0.08 electron masses, permittivity 12.5, $g=1.2$ and $n=3\times10^{15}$ cm$^{-3}$. They give $a=8.27$ nm (82.7 angstrom), a binding energy of 0.0070 eV and an effective hartree corresponding to 162 K. The radius of the sphere holding one donor on average is 43 nm, or $\rho_s=5.20$, and the exchange at that distance is 0.59 K.

At 0.1 K the closed form gives $f=0.394$, so $x=1/0.394-1=1.54$ and $\rho=5.20\times1.54^{1/3}=6.0$. With constant $C$, $\Lambda=2\times6.0-2.5=9.5$. The decrease of $C$ from 1.17 to 1.07 between 5.5 and 7 adds about $6.0\times\ln(1.17/1.07)/1.5\approx0.36$. Then

$$\alpha\approx1-\frac3{9.86}\times\frac{1.54}{2.54}=0.82 .$$

Full elimination for samples of 300 donors gives $f=0.68$, 0.56, 0.43, 0.34 and 0.26 at 3, 1, 0.3, 0.1 and 0.03 K, with statistical errors below 0.01. At 0.1 K the spin susceptibility is $8.45\times10^{-8}\times0.343=2.9\times10^{-8}$. From 3 K to 0.03 K it rises from $1.9\times10^{-9}$ to $7.2\times10^{-8}$, a factor of 38, where free spins would give 100. The mean exponent is $\ln38/\ln100=0.79$. The local exponent falls from 0.81 between 1 and 3 K to 0.76 between 0.03 and 0.1 K, each uncertain by about 0.01; the closed form gives 0.83 and 0.82.

Without generated couplings the same samples give $f=0.349$ at 0.1 K and 0.268 at 0.03 K, against 0.343 and 0.257 with them. At this density, and with ferromagnetic results set to zero, the generated couplings therefore change $f$ by only a few percent, and most of the sub-Curie behaviour comes from the random distances. At $10^{16}$ cm$^{-3}$, with the same material parameters and temperatures, the mean exponent drops to 0.64. The direction follows from the formula: at given $T$, $R$ and $\Lambda$ are fixed, while $x$ grows with $n$. The size does not: the closed form gives 0.72 and elimination without generated couplings 0.68. At this density the generated couplings lower $f$ at 0.03 K by about a quarter.

The perturbation is moderately well controlled here. The largest $|D_i|/J_{12}$ at an elimination has a median of 0.14 but exceeds 0.5 in about one step in six, and 1.8% of the steps create a ferromagnetic coupling above a tenth of $J_{12}$. A direct check is exact diagonalization of 60 random ten-spin clusters at the lower density. Between 0.1 and 3 K the mean $f$ from elimination lies above the exact mean by up to about 0.01, for example 0.495 against 0.491 at 0.1 K. Single clusters deviate by 0.01 to 0.02 (root mean square). Elimination without generated couplings agrees about equally well at this density, so the comparison tests the pairing picture rather than the generated couplings. These clusters have open boundaries and are not estimates of the bulk. The comparison does not cover lower temperatures or higher densities.

In a real InP sample the diamagnetism of the host crystal, of order $10^{-5}$ in magnitude, is far larger than the donor spin part and must be subtracted, for instance by comparison with an undoped crystal. The bound donor electrons add a diamagnetism of their own. A field $B$ adds the energy $e^2B^2\langle x^2+y^2\rangle/(8m^*)$, where $x$ and $y$ are now electron coordinates and $m^*$ is the effective mass. In the hydrogenic ground state $\langle x^2+y^2\rangle=2a^2$, so $\chi_{\rm dia}=-\mu_0ne^2a^2/(2m^*)=-4.5\times10^{-8}$. This exceeds the spin part at 0.1 K in magnitude. In this estimate for isolated donors it does not depend on temperature, and it must be subtracted before an exponent is read off. In close pairs $\langle x^2+y^2\rangle$ differs between singlet and triplet, so the diamagnetism varies slightly with temperature and subtracting a constant is only approximate. This matters most near 3 K, where the spin part is smallest. The nuclear spins of In and P are a more serious background, because their paramagnetism follows a Curie law. In thermal equilibrium it is about $6\times10^{-6}$ at 0.1 K, some 200 times the donor spin part, so subtracting a constant is not enough. An undoped reference would have to match the sample very closely. Electron spin resonance can separate electron from nuclear spins by frequency, but the hyperfine linewidth, roughly 0.01 T here, leaves little room for a weak-field measurement at the lowest temperatures. Compensation breaks the assumption of one electron per donor: if 30% of the donors are emptied at random, the closed form lowers $\chi$ at 0.1 K by 14%, with the fields of the charged sites left out. This somewhat overstates the loss. Random hyperfine fields correspond roughly to 0.005 K, and the pure exchange model needs temperatures well above this. Nuclei polarized in thermal equilibrium also add a mean field to the applied one, by a rough estimate 3% at 0.1 K and 9% at 0.03 K, which is left out of the values above. The applied field must stay well below 0.037 T at 0.03 K, where the Zeeman splitting equals $k_BT$. In silicon and germanium, with several anisotropic valleys, the elimination step is unchanged, but $J$ also depends on direction and oscillates with separation, so the numbers above do not carry over.

The density of the example is about a tenth of the rough Mott estimate $n^{1/3}a=0.26$, which gives $3.1\times10^{16}$ cm$^{-3}$. The ratio of hopping to on-site repulsion at the typical distance is about 0.04, so a spin-only description is reasonable. Towards the transition this ratio grows, charge fluctuations and many-spin exchange enter, and a Hamiltonian of pair couplings between fixed spins loses its basis. The result therefore describes the approach from the insulating side and not the transition itself. The complete values are in the numerical output.

## Computed results

```
Inputs: mass 0.08 m_e, permittivity 12.5, g 1.2
Donor density: 3.0e+15 cm^-3
Donor Bohr radius: 8.27 nm = 82.7 angstrom
Effective hartree: 0.01393 eV = 161.7 K
Binding energy: 0.00697 eV
Mean-spacing radius: 43.0 nm, rho 5.20
Exchange at that radius: 0.592 K
H2 splitting / asymptotic law at 2.5, 4, 5.5, 7 bohr: [1.353 1.295 1.168 1.072]
Corrected law / H2 splitting at 4.75, 6.25 bohr: [1.0011 0.9971]
Five-spin level errors / J12, weak scale 0.02, 0.01: 6.36e-07, 7.91e-08
Ratio of these errors: 8.04
Ten-spin clusters at 0.1 K: f exact 0.491, elimination 0.495
Ten-spin clusters at 0.3 K: f exact 0.564, elimination 0.567
Ten-spin clusters at 1 K: f exact 0.643, elimination 0.649
Ten-spin clusters at 3 K: f exact 0.734, elimination 0.742
Equal ring: chi(0.05 J)/chi(0.5 J) = 5.86e-03
Closest-pair removal x=1: survivors 0.4713, 1/(1+x) 0.5000
Closest-pair removal x=3: survivors 0.2099, 1/(1+x) 0.2500
Closest-pair removal x=15: survivors 0.0427, 1/(1+x) 0.0625
Closest-pair removal x=60: survivors 0.0101, 1/(1+x) 0.0164
Contact correlation near x=3: 1.34
Bulk 0.03 K: f 0.257 +- 0.007, bare 0.268, closed 0.316
Bulk 0.1 K: f 0.343 +- 0.008, bare 0.349, closed 0.394
Bulk 0.3 K: f 0.434 +- 0.007, bare 0.438, closed 0.482
Bulk 1 K: f 0.555 +- 0.007, bare 0.556, closed 0.597
Bulk 3 K: f 0.682 +- 0.007, bare 0.682, closed 0.718
SI susceptibility at 0.03 K: 7.240e-08, Curie 2.818e-07
SI susceptibility at 0.1 K: 2.898e-08, Curie 8.454e-08
SI susceptibility at 0.3 K: 1.224e-08, Curie 2.818e-08
SI susceptibility at 1 K: 4.694e-09, Curie 8.454e-09
SI susceptibility at 3 K: 1.922e-09, Curie 2.818e-09
Exponent 0.03-0.1 K: 0.761, closed form 0.817
Exponent 0.1-0.3 K: 0.784, closed form 0.817
Exponent 0.3-1 K: 0.796, closed form 0.821
Exponent 1-3 K: 0.813, closed form 0.832
Mean exponent 0.03-3 K: 0.788; at 1e+16 cm^-3: 0.638
Eliminated couplings, 10th and 90th percentile: 8.40e-04, 2.30e+01 K
Median largest |D|/J12 at elimination: 0.141
Steps creating ferromagnetic |J| > 0.1 J12: 0.018
Steps after which the largest J rises: 0.0011
Donor diamagnetic SI susceptibility: -4.539e-08
Hyperfine energy (rough): 0.0054 K
Dipolar energy at mean-spacing radius: 1.13e-08 K
Spin-orbit rotation angle (rough): 0.0132 rad
Ionized donor fraction at 3 K: 4.3e-07
Hopping / on-site repulsion (rough): 0.044
Rough Mott density: 3.11e+16 cm^-3, n/n_Mott 0.096
Donors with a neighbour within 2 Bohr radii: 0.055
Compensation 0.3: chi at 0.1 K times 0.856 (closed form)
Field where g muB B = kB T at 0.03 K: 0.0372 T
```
